# Why the indium content of InGaN falls on heating

**Question.** An InGaN film grows from fixed beams of indium and gallium, with more nitrogen than the metals need. When the substrate is made hotter and the beams are left unchanged, the film takes up less indium. Why does heating favour gallium, although the gallium atom, with its higher barrier to leaving, has the loss rate that grows by the larger percentage per kelvin? And how steeply does the composition fall?

**Answer.**

## The competition on the surface

An arriving metal atom can leave as long as it is exposed. Once other atoms cover it for good, it belongs to the film. Each atom therefore takes part in a race between loss and burial. Heating speeds up the loss of both metals, while burial is common to both. The metal whose loss gains more on burial is the one whose share shrinks. To see what "gains more" means, the race has to be written out.

Let $F_{In}$ and $F_{Ga}$ be the arriving fluxes in monolayers per second, and $F=F_{In}+F_{Ga}$. One monolayer is one metal atom per surface site, so a flux in these units is also an arrival rate per site in 1/s. An exposed atom of species $i$ is lost at the rate

$$D_i(T)=A_i\,e^{-E_i/kT},$$

with prefactor $A_i$ and barrier $E_i$. This rate describes one dominant way of leaving the surface. Several ways with different barriers would not in general add up to a rate of this form with a fixed $E_i$. The model makes these assumptions:

- Nitrogen is always available and no metal droplets form.
- $D_i$ does not depend on the neighbours or on the composition.
- Covered atoms neither leave nor change places with atoms of other layers.
- The fluxes, counted as atoms that stick on arrival, do not depend on $T$.

Each site then carries its own stack of atoms. The top atom is covered at the rate $F$ or lost at the rate $D_i$. If it is lost, the atom below is exposed again.

## The chance of being kept

A covering atom may itself be lost later. Let $r$ be the probability that this eventually happens, averaged over the arriving species. Since the rates do not depend on what lies below, $r$ is the same for every covered atom.

Let $s_i$ be the probability that an exposed atom of species $i$ is finally kept. The next event is covering with probability $a_i=F/(F+D_i)$. The cover is permanent with probability $1-r$; with probability $r$ the atom is exposed again and the race restarts. Hence

$$s_i=a_i(1-r)+a_i r\,s_i .$$

Solving for $s_i$ and multiplying numerator and denominator by $F+D_i$ gives

$$s_i=\frac{a_i(1-r)}{1-a_i r}=\frac{F(1-r)}{F(1-r)+D_i}.$$

The covering atom is of species $i$ with probability $F_i/F$ and is lost with probability $1-s_i$, so $r=\sum_i (F_i/F)(1-s_i)$. Multiplied by $F$ and rearranged, this reads

$$F(1-r)=F_{In}s_{In}+F_{Ga}s_{Ga}\equiv J .$$

The right side counts the atoms kept per site and second, so $J$ is the net growth rate. The kept fraction is then

$$s_i=\frac{J}{J+D_i}.$$

Burial enters the race with the net rate $J$, not with the arrival rate $F$, because some covers do not last.

Inserting $s_i$ into the definition of $J$ and dividing by $J>0$ leaves

$$\frac{F_{In}}{J+D_{In}}+\frac{F_{Ga}}{J+D_{Ga}}=1. \qquad (1)$$

The left side decreases steadily with $J$ and tends to zero for large $J$. A positive solution therefore exists, and is unique, if the left side exceeds 1 at $J=0$:

$$\frac{F_{In}}{D_{In}}+\frac{F_{Ga}}{D_{Ga}}>1 .$$

If this fails, there is no steady growth and no film composition to discuss.

## From kept atoms to composition

The indium fraction $x$ of the film is the indium share of the kept atoms:

$$x=\frac{F_{In}s_{In}}{J}=\frac{F_{In}}{J+D_{In}},\qquad 1-x=\frac{F_{Ga}}{J+D_{Ga}}. \qquad (2)$$

The exposed layer has the same composition. If a fraction $y$ of the exposed atoms is indium, the lost indium flux is $yD_{In}$. In steady growth it must equal the arriving indium that is not kept:

$$yD_{In}=F_{In}(1-s_{In})=\frac{F_{In}D_{In}}{J+D_{In}}=xD_{In},$$

so $y=x$. This equality follows from the stack model. It is lost if atoms exchange places between layers in a way that favours one metal at the surface.

The surface balances are therefore

$$xJ=F_{In}-xD_{In},\qquad J=F-xD_{In}-(1-x)D_{Ga}.$$

The first is for indium alone, the second for both metals together. Putting the second into the first gives

$$xF-x^2D_{In}-x(1-x)D_{Ga}=F_{In}-xD_{In}.$$

Moving $xD_{In}$ to the left and using $xD_{In}-x^2D_{In}=x(1-x)D_{In}$ yields

$$xF+x(1-x)\,\Delta=F_{In},\qquad \Delta\equiv D_{In}-D_{Ga}. \qquad (3)$$

Without loss, $x$ equals the supply fraction $F_{In}/F$. Equal loss rates also leave it there: they slow the growth without changing the composition.

## The slope and its sign

At fixed fluxes the right side of (3) is constant. A prime denotes $d/dT$. Since $[x(1-x)]'=(1-2x)x'$, differentiation gives

$$x'F+(1-2x)x'\Delta+x(1-x)\Delta'=0,$$

and therefore

$$\frac{dx}{dT}=-\frac{x(1-x)\,(D_{In}'-D_{Ga}')}{F+(1-2x)(D_{In}-D_{Ga})}. \qquad (4)$$

The sign of the denominator has to be settled. Define $f(x)=xF+x(1-x)\Delta-F_{In}$. Then $f(0)=-F_{In}<0$ and $f(1)=F_{Ga}>0$. A polynomial of degree two at most that changes sign between 0 and 1 has exactly one root there, and that root is simple. Since $f$ passes from negative to positive, its derivative at the root is positive. That derivative is $F+(1-2x)\Delta$, the denominator of (4). So within this model

$$\frac{dx}{dT}<0\quad\text{exactly when}\quad D_{In}'>D_{Ga}' .$$

The same argument selects the root of (3). Written as $-\Delta x^2+(F+\Delta)x-F_{In}=0$, the equation has the discriminant $S^2=(F+\Delta)^2-4\Delta F_{In}$. At either root $F+\Delta-2\Delta x=\pm S$, and the positive derivative requires $+S$. Thus $x=(F+\Delta-S)/(2\Delta)$. Multiplying above and below by $F+\Delta+S$ gives a form that also holds at $\Delta=0$:

$$x=\frac{2F_{In}}{F+\Delta+S}.$$

Equation (1) shows the mechanism behind the sign. Differentiating it gives

$$\sum_i w_i\,(J'+D_i')=0,\qquad w_i=\frac{F_i}{(J+D_i)^2},$$

so $-J'$ is a weighted mean of $D_{In}'$ and $D_{Ga}'$. Heating slows burial by an amount that lies between the two rises in loss. From (2),

$$x'=-\frac{x\,(D_{In}'+J')}{J+D_{In}} .$$

If $D_{In}'$ is the larger rise, it exceeds the mean $-J'$, the bracket is positive, and $x$ falls.

## Absolute rise against relative rise

From $\ln D_i=\ln A_i-E_i/kT$ it follows that

$$\frac{D_i'}{D_i}=\frac{E_i}{kT^2},\qquad D_i'=\frac{D_iE_i}{kT^2}.$$

The relative rise is larger for the metal with the higher barrier, here gallium. The composition, however, responds to the absolute rise, because $D_i$ enters the race by being added to $J$. Doubling a loss rate that is a ten-thousandth of the burial rate hardly alters the outcome. Doubling one that is a sixth of it does.

The kept fraction shows the same thing. From $\ln s_i=-\ln(1+D_i/J)$,

$$\frac{s_i'}{s_i}=-(1-s_i)\left(\frac{D_i'}{D_i}-\frac{J'}{J}\right).$$

The relative rise is multiplied by the fraction already being lost. When the prefactors are similar and the barriers differ by several times $kT$, indium loses on heating because its lower barrier makes its loss rate far larger than that of gallium, and this outweighs its smaller percentage rise.

## Two limits

When both loss rates are much smaller than $F$, $x$ on the left of (3) may be replaced by $x_0=F_{In}/F$ in the term with $\Delta$. To first order in $\Delta/F$,

$$x\approx x_0-x_0(1-x_0)\frac{\Delta}{F},\qquad \frac{dx}{dT}\approx-\frac{x_0(1-x_0)}{F}\,(D_{In}'-D_{Ga}').$$

The slope is then small because hardly anything is lost.

When indium loss is much faster than arrival and gallium loss is still negligible, $J$ is close to $F_{Ga}$, and (2) gives $x\approx F_{In}/D_{In}$. Then

$$\frac{dx}{dT}\approx-x\,\frac{E_{In}}{kT^2}.$$

The slope is again small, now because little indium is left. The steepest fall lies between these limits.

## Numbers for one growth condition

The following values are round model parameters, not a fit to measured films, so the temperatures and slopes below illustrate the model and do not predict those of a real film: $F_{In}=0.3$ and $F_{Ga}=0.7$ monolayers/s, $E_{In}=2.6$ eV, $E_{Ga}=3.2$ eV, and $A_{In}=A_{Ga}=10^{13}$ 1/s. At $T=950$ K, $kT=0.081865$ eV, and

$$D_{In}=10^{13}e^{-31.7597}=0.1610\ \text{1/s},\qquad D_{Ga}=10^{13}e^{-39.0889}=1.057\times10^{-4}\ \text{1/s}.$$

With $F=1$ and $\Delta=0.16093$ (rates in 1/s), the root of (3) follows from

$$S=\sqrt{1.16093^2-4(0.16093)(0.3)}=1.0745,\qquad x=\frac{0.6}{1.16093+1.0745}=0.2684 .$$

The supply contains 30 % indium, the film about 27 %. The balance can be read off directly. The lost indium flux is $0.2684\times0.1610=0.0432$ monolayers/s, or 14 % of the arriving indium. The lost gallium flux is about $8\times10^{-5}$ monolayers/s. Growth proceeds at $J=0.957$ monolayers/s.

The rises in loss rate are

| | relative, % per K | absolute, 1/(s K) |
|---|---|---|
| In | 3.34 | $5.384\times10^{-3}$ |
| Ga | 4.11 | $4.35\times10^{-6}$ |

Gallium leads in the first column, and indium leads in the second by a factor of about 1240. The size of this factor comes from the assumed gap of 0.6 eV with equal prefactors and is not a property of the real metals. For comparison, the evaporation rates of liquid indium and gallium, estimated from their vapour pressures, give a factor of only about 20 at this temperature, with the same sign. With $x(1-x)=0.19636$, equation (4) gives

$$\frac{dx}{dT}=-\frac{0.19636\,(5.3836\times10^{-3}-4.3\times10^{-6})}{1.0745}=-9.83\times10^{-4}\ \text{per K}.$$

If the substrate is 10 K hotter in one place than in another, at 955 K against 945 K, the model film thus has an indium fraction lower by 0.0098 there, about one percentage point.

The cause can be isolated by heating one loss rate at a time. From 950 to 960 K, $x$ changes by $-0.01120$ when both rates follow the temperature. It changes by $-0.01121$ when only the indium rate does, and by $+9.7\times10^{-6}$ when only the gallium rate does. Gallium loss by itself raises the indium content, but here by a negligible amount.

Over a wider range the same parameters give

| $T$ (K) | $D_{In}$ (1/s) | $x$ | $dx/dT$ (1/K) |
|---|---|---|---|
| 850 | 0.0038 | 0.299 | $-3.4\times10^{-5}$ |
| 900 | 0.028 | 0.294 | $-2.1\times10^{-4}$ |
| 950 | 0.161 | 0.268 | $-9.8\times10^{-4}$ |
| 1000 | 0.788 | 0.183 | $-2.4\times10^{-3}$ |
| 1050 | 3.32 | 0.074 | $-1.6\times10^{-3}$ |

At 850 K the weak-loss formula gives $0.3-0.21\times0.0038=0.299$, as listed. Of the five temperatures, 1000 K has the steepest slope; there $D_{In}=0.79$ 1/s is close to the burial rate $J=0.86$ monolayers/s. At 1050 K the strong-loss estimate $F_{In}/D_{In}=0.090$ is still some 20 % above the value 0.074, because $J$ is not yet negligible beside $D_{In}$.

The stack model was also simulated directly, with random arrivals and losses and without use of (3). At 950 K it gave 0.2681 for the buried and 0.2682 for the exposed indium fraction. Both agree with 0.2684 within the sampling tolerance, and they support the equality of the two compositions.

## Holding the composition while heating

The balance also tells how much extra indium compensates the loss. From the second part of (2), $J=F_{Ga}/(1-x)-D_{Ga}$. Inserting this into $F_{In}=x(J+D_{In})$ gives

$$F_{In}=\frac{x}{1-x}F_{Ga}+x\,(D_{In}-D_{Ga}).$$

At fixed $x$ and $F_{Ga}$ the required indium flux rises by $x(D_{In}'-D_{Ga}')$ per kelvin. At 950 K this is $0.2684\times5.379\times10^{-3}=1.44\times10^{-3}$ monolayers/s per K, or about 0.5 % of the indium flux for each kelvin.

## When heating raises the indium content

The condition $D_{In}'>D_{Ga}'$ can fail. The ratio of the two rises is

$$\frac{D_{Ga}'}{D_{In}'}=\frac{A_{Ga}E_{Ga}}{A_{In}E_{In}}\,e^{-(E_{Ga}-E_{In})/kT}.$$

For $E_{Ga}>E_{In}$ it grows with temperature towards the value of the prefactor. If that value is at most 1, there is no reversal. If it is larger, the ratio reaches 1 at

$$T^*=\frac{E_{Ga}-E_{In}}{k\,\ln\!\left(\dfrac{A_{Ga}E_{Ga}}{A_{In}E_{In}}\right)},$$

and above $T^*$ the indium content rises on heating, provided the film still grows.

With equal prefactors, $kT^*=0.6/\ln(3.2/2.6)=2.89$ eV, so $T^*$ is about 33,500 K. This is a formal number. For the fluxes chosen here, growth stops at 1226 K, where the sum of $F_i/D_i$ has dropped to 1.

With these barriers, a counterexample at temperatures where the film grows needs a much larger gallium prefactor. Take $A_{Ga}=10^{17}$ 1/s, chosen for this purpose alone. The logarithm becomes $\ln(10^4\times3.2/2.6)=9.418$, and $T^*=739$ K. At 950 K, $D_{Ga}=1.06$ 1/s now exceeds $D_{In}=0.16$ 1/s. The film contains 52 % indium from a supply with 30 %, and the slope is $+9.1\times10^{-3}$ per K. The barriers are the same as before. What has changed is which loss rate rises more in absolute terms.

## What lies outside the model

If the beams supply more metal than the nitrogen can bind, and evaporation does not remove the excess fast enough, metal accumulates on the surface, and the nitrogen supply limits incorporation. Equation (1) then no longer describes burial. If precursors decompose more completely on heating, $F_{In}$ and $F_{Ga}$ depend on $T$, and differentiating (3) adds the term $+(F_{In}'-xF')/[F+(1-2x)\Delta]$ to the right side of (4).

If indium changes places with gallium in the layer below and so tends to stay on top, the exposed fraction $y$ exceeds $x$. The indium balance becomes $xJ=F_{In}-yD_{In}$, and a further relation between $y$ and $x$ is needed, which may itself depend on temperature. Such surface segregation of indium does occur in real InGaN growth, so the equality $y=x$ and the slope (4) describe the model and are not quantitative statements about real films.

Finally, strain or bonding may make the loss rates depend on composition. In a mean-field treatment, where $\Delta$ depends on the average $x$, the denominator of (4) gains the term $x(1-x)\,\partial\Delta/\partial x$. The proof that the denominator is positive then no longer applies, and the sign of the slope has to be examined anew.

## Computed results

```
Fluxes In, Ga: 0.3, 0.7 monolayers/s
Barriers In, Ga: 2.6, 3.2 eV
Prefactors In, Ga: 1e+13, 1e+13 1/s
Boltzmann constant: 8.617333e-05 eV/K
Main temperature: 950 K, kT = 0.081865 eV
E/kT In, Ga: 31.7597, 39.0889
Loss rate In: 0.16104 1/s
Loss rate Ga: 1.0566e-04 1/s
Absolute rise In: 5.3836e-03 1/(s K)
Absolute rise Ga: 4.3475e-06 1/(s K)
Ratio of absolute rises In/Ga: 1238.3
Relative rise In: 3.343 % per K
Relative rise Ga: 4.115 % per K
Indium fraction of supply: 0.3000
Indium fraction of film x: 0.26840
Growth rate J: 0.95670 monolayers/s
Kept fraction In: 0.85593, Ga: 0.999890
Lost flux In: 0.04322 monolayers/s
Lost flux Ga: 7.730e-05 monolayers/s
x(1-x): 0.19636
Slope denominator: 1.07454 monolayers/s
Slope, In part: -9.83803e-04 per K
Slope, Ga part: 7.94450e-07 per K
Slope, total formula: -9.83008e-04 per K
Slope, finite difference: -9.83009e-04 per K
Change of x from 945 to 955 K: -0.00985
Change of x from 950 to 960 K:
  both losses heated: -1.1199e-02
  only In loss heated: -1.1208e-02
  only Ga loss heated: 9.7038e-06
T (K), D_In (1/s), D_Ga (1/s), x, J (ML/s), dx/dT (1/K)
  850, 3.839e-03, 1.063e-06, 0.2992, 0.9989, -3.355e-05
  900, 2.758e-02, 1.204e-05, 0.2943, 0.9919, -2.109e-04
  950, 1.610e-01, 1.057e-04, 0.2684, 0.9567, -9.830e-04
  1000, 7.881e-01, 7.460e-04, 0.1825, 0.8555, -2.363e-03
  1050, 3.316e+00, 4.372e-03, 0.0738, 0.7514, -1.619e-03
Random stack simulation (J in monolayers/s):
  950 K: x buried 0.2681, exposed 0.2682, J 0.9564; formula x 0.2684, J 0.9567
  1000 K: x buried 0.1825, exposed 0.1826, J 0.8553; formula x 0.1825, J 0.8555
  950 K, altered Ga: x buried 0.5240, exposed 0.5233, J 0.4118; formula x 0.5234, J 0.4121
Growth stops at: 1226.0 K
Reversal, equal prefactors: 33533 K, kT = 2.890 eV
Altered Ga prefactor: 1e+17 1/s
Reversal, altered prefactor: 739.3 K
Altered, 950 K: D_In 0.1610, D_Ga 1.0566 1/s
Altered, x at 900 K: 0.3202, at 950 K: 0.5234
Altered, slope at 950 K: 9.1197e-03 per K
```
